# Lloyd's formula with a repulsive reference and the absolute electron count: a numerical check

```python
# Lloyd's formula relative to a repulsive reference (screened KKR), Hartree units, one spin.
# fcc lattice, step potentials acting in l <= LMAX. z = kappa^2/2. States per cell:
#   N = N0 + S_r + C_r + S_d + M,  N0 = Omega kappa^3/(6 pi^2),
#   S_r = Im sum (2l+1) ln alpha_r / pi,  C_r = -Im <ln det(1 - g t_r)> / pi,
#   S_d = Im sum (2l+1) ln(alpha/alpha_r) / pi,  M = -Im <ln det(1 - G_r dt)> / pi,
# g free structure constants, G_r = (1 - g t_r)^-1 g from a real-space cluster, dt = t - t_r,
# alpha = R_l/j_l at r -> 0. Logs are continued by integrating z-derivatives from EB.
import numpy as np
from math import factorial
from scipy.special import spherical_jn as jn, spherical_yn as yn, hankel1, lpmv, eval_legendre
from scipy.linalg import lu_factor, lu_solve
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
A0, LMAX, VW, RW, EB, EF = 7.0, 2, -1.0, 1.5, -0.6, 0.08
RR, OM = A0/(2*np.sqrt(2)), A0**3/4
ls = np.arange(LMAX+1)
def lofL(lm): return np.repeat(np.arange(lm+1), 2*np.arange(lm+1)+1)
lL = lofL(LMAX); NL = len(lL)
def hk(l, x): return np.sqrt(pi/(2*x))*hankel1(l+0.5, x)
def dhk(l, x): return l/x*hk(l, x)-hk(l+1, x)

def ylm(lm, v):
    ct = np.clip(v[:, 2]/np.linalg.norm(v, axis=1), -1, 1); ph = np.arctan2(v[:, 1], v[:, 0])
    out = []
    for l in range(lm+1):
        for m in range(-l, l+1):
            am = abs(m)
            p = np.sqrt((2*l+1)/(4*pi)*factorial(l-am)/factorial(l+am))*lpmv(am, l, ct)
            out.append(p if m == 0 else np.sqrt(2)*p*(np.cos(am*ph) if m > 0 else np.sin(am*ph)))
    return np.array(out).T

def phased_gaunt(lm):
    x, w = np.polynomial.legendre.leggauss(2*lm+2); nph = 4*lm+4
    ph = 2*pi*np.arange(nph)/nph; st = np.sqrt(1-x*x)
    v = np.stack([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(), np.repeat(x, nph)], 1)
    Y = ylm(2*lm, v); n = (lm+1)**2
    P = Y[:, :n, None]*Y[:, None, :n]*(np.repeat(w, nph)*2*pi/nph)[:, None, None]
    C = np.tensordot(P, Y, axes=(0, 0)); l1, l2 = lofL(lm), lofL(2*lm)
    return C*np.rint(np.cos(pi/2*(l1[:, None, None]-l1[None, :, None]+l2[None, None, :])))

def gblocks(z, vec, lm, C):          # g and dg/dz for nonzero vectors
    k = np.sqrt(2*z+0j); x = k*np.linalg.norm(vec, axis=1)[:, None]
    l = np.arange(2*lm+1)[None, :]; l2 = lofL(2*lm); Y = ylm(2*lm, vec)
    h, dh = hk(l, x), dhk(l, x)
    f = lambda u: -8j*pi*np.tensordot(u[:, l2]*Y, C, axes=(1, 2))
    return f(k*h), f((h+x*dh)/k)

def site(z, V, R):                   # t_l, alpha_l
    k, q = np.sqrt(2*z+0j), np.sqrt(2*z-2*V+0j)
    a, b = jn(ls, q*R), q*jn(ls, q*R, True)
    Wh = k*a*dhk(ls, k*R)-b*hk(ls, k*R); Wj = k*a*jn(ls, k*R, True)-b*jn(ls, k*R)
    return Wj/(2j*k*Wh), 1j*(q/k)**ls/(k*R*R*Wh)
def dsite(z, V, R, e=1e-4):          # t, dt/dz (per L), sum (2l+1) dln(alpha)/dz
    (t, a), (tp, ap), (tm, am) = site(z, V, R), site(z+e, V, R), site(z-e, V, R)
    return t[lL], ((tp-tm)/(2*e))[lL], np.sum((2*ls+1)*np.log(ap/am))/(2*e)

CG = phased_gaunt(LMAX)
class Cluster:
    def __init__(s, r2):
        m = np.array([(i, j, k) for i in range(-4, 5) for j in range(-4, 5) for k in range(-4, 5)
                      if (i+j+k) % 2 == 0 and i*i+j*j+k*k <= r2])
        s.m = m[np.argsort((m**2).sum(1), kind='stable')]; s.n = len(m); s.R = s.m*A0/2
        u, inv = np.unique((s.m[:, None]-s.m[None]).reshape(-1, 3), axis=0, return_inverse=True)
        s.inv = inv.ravel().reshape(s.n, s.n); s.nz = u.any(1); s.u = u*A0/2
    def g(s, z):
        out = []
        for b in gblocks(z, s.u[s.nz], LMAX, CG):
            f = np.zeros((len(s.u), NL, NL), complex); f[s.nz] = b
            out.append(f[s.inv].transpose(0, 2, 1, 3).reshape(s.n*NL, s.n*NL))
        return out
    def screened(s, z, V):           # G_r^{n0}, its z-derivative, local cluster trace
        g, dg = s.g(z); t, dt, _ = dsite(z, V, RR); T, dT = np.tile(t, s.n), np.tile(dt, s.n)
        lu = lu_factor(np.eye(s.n*NL)-g*T)
        G = lu_solve(lu, g[:, :NL])
        dG = lu_solve(lu, dg[:, :NL]+dg@(T[:, None]*G)+g@(dT[:, None]*G))
        loc = np.trace(lu_solve(lu, dg[:, :NL]*t+g[:, :NL]*dt)[:NL])
        return G.reshape(s.n, NL, NL), dG.reshape(s.n, NL, NL), loc

B = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1.]])
def grid(r): return np.stack(np.meshgrid(r, r, r, indexing='ij'), -1).reshape(-1, 3)
def kmesh(N):
    k = grid(np.arange(N))@B/N; c = k[:, None]-(grid(np.arange(-1, 3))@B)[None]
    k = c[np.arange(len(k)), (c**2).sum(2).argmin(1)]
    u, cnt = np.unique(np.rint(np.sort(abs(k), 1)*N).astype(int), axis=0, return_counts=True)
    return u/N*2*pi/A0, cnt/N**3
KP, KW = kmesh(8)

def lloyd(zend, cl, V, npt):         # S_r, C_r, S_d, M on the half circle EB -> zend
    x, w = np.polynomial.legendre.leggauss(npt); c = (EB+zend)/2; tot = np.zeros(4, complex)
    F = np.exp(-1j*KP@cl.R.T)
    for phi, wt in zip(pi/2*(x+1), pi/2*w):
        z = c+(zend-c)*np.exp(1j*phi); dz = -1j*(z-c)*wt
        G, dG, loc = cl.screened(z, V)
        tr, dtr, ar = dsite(z, V, RR); t, dt, a = dsite(z, VW, RW)
        Gk, dGk = np.tensordot(F, G, 1), np.tensordot(F, dG, 1)
        X = np.linalg.solve(np.eye(NL)-Gk*(t-tr), dGk*(t-tr)+Gk*(dt-dtr))
        tot += dz*np.array([ar, loc, a-ar, KW@np.trace(X, axis1=1, axis2=2)])
    return tot.imag/pi
def nfree(E): return OM*(2*E)**1.5/(6*pi**2)

GV = grid(np.arange(-11, 12))@B*2*pi/A0
def planewave(k, V, R, qc):          # eigenvalues with and without the l-truncated potential
    q = k+GV; q = q[(q**2).sum(1) < qc*qc]; qa = np.linalg.norm(q, axis=1)
    u = q/np.maximum(qa, 1e-12)[:, None]; ct = np.clip(u@u.T, -1, 1)
    x, w = np.polynomial.legendre.leggauss(30); r, w = R*(x+1)/2, w*R/2
    H = np.diag(qa**2/2)
    for l in ls:
        J = jn(l, np.outer(qa, r))*r*np.sqrt(w)
        H += 4*pi/OM*(2*l+1)*V*eval_legendre(l, ct)*(J@J.T)
    return np.linalg.eigvalsh(H), qa**2/2

def phase_ode(E, V, R):
    k = np.sqrt(2*E)
    f = lambda r, d: -2*V/k*(k*r*(jn(ls, k*r)*np.cos(d)-yn(ls, k*r)*np.sin(d)))**2
    return solve_ivp(f, [1e-3, R], np.zeros(LMAX+1), rtol=1e-10, atol=1e-14).y[:, -1]

print(f"a = {A0} bohr, Omega = {OM:.4f} bohr^3, lmax = {LMAX}, k mesh 8x8x8 ({len(KW)} irreducible)")
print(f"well V = {VW} Ha, R = {RW} bohr; reference sphere R = {RR:.5f} bohr")
print(f"E_b = {EB} Ha, E_F = {EF} Ha = {EF*EV:.4f} eV, kappa_F = {np.sqrt(2*EF):.4f} 1/bohr")
ZC = 0.3+0.2j; kc = np.sqrt(2*ZC)
# structure constants against the closed-form Green function
r1, r2, Rv = np.array([[.1, -.15, .2]]), np.array([[-.2, .05, .12]]), np.array([[3.5, 0., 3.5]])
jL = lambda r: jn(lofL(4), kc*np.linalg.norm(r))*ylm(4, r)[0]
gs = jL(r1)@gblocks(ZC, Rv, 4, phased_gaunt(4))[0][0]@jL(r2)
d = np.linalg.norm(r1+Rv-r2); ge = -np.exp(1j*kc*d)/(2*pi*d)
print(f"g expansion vs closed G0: rel. error {abs(gs/ge-1):.1e}")
assert abs(gs/ge-1) < 1e-5
# 1/alpha against the Fredholm determinant (midpoint rule, Richardson in h^2)
def fred(l, V, R, n):
    r = (np.arange(n)+.5)*R/n; j, h = jn(l, kc*r), hk(l, kc*r)
    K = np.where(r[:, None] <= r[None], np.outer(j, h), np.outer(h, j))
    return np.linalg.det(np.eye(n)+2j*kc*K*(V*r*r*R/n))
err = max(abs((4*fred(l, V, R, 300)-fred(l, V, R, 150))/3*site(ZC, V, R)[1][l]-1)
          for V, R in ((VW, RW), (4.0, RR)) for l in ls)
print(f"alpha*det(1-G0 v) - 1: max {err:.1e}")
assert err < 1e-5
# determinant factorization on a finite 13-site cluster
c13 = Cluster(2); g = c13.g(ZC)[0]; I = np.eye(len(g))
T, Tr = np.tile(site(ZC, VW, RW)[0][lL], 13), np.tile(site(ZC, 4.0, RR)[0][lL], 13)
fac = np.linalg.det(I-g*Tr)*np.linalg.det(I-np.linalg.solve(I-g*Tr, g)*(T-Tr))/np.linalg.det(I-g*T)
assert abs(fac-1) < 1e-9
# plane-wave spectra
QC = 7.5; pw = [planewave(k, VW, RW, QC) for k in KP]
b1 = [e[0][0] for e in pw]; b2 = min(e[0][1] for e in pw)
print(f"plane waves, cutoff {QC} 1/bohr: band 1 from {min(b1):.4f} to {max(b1):.4f} Ha")
print(f"band 2 bottom {b2:.4f} Ha, gap {b2-max(b1):.4f} Ha = {(b2-max(b1))*EV:.3f} eV")
assert EB < min(b1) and max(b1) < EF < b2
for V in (2.0, 4.0):
    bot = min(planewave(k, V, RR, 7.0)[0][0] for k in kmesh(4)[0])
    print(f"reference V = {V} Ha: band bottom {bot:.3f} Ha (plane waves, cutoff 7.0 1/bohr)")
    assert bot > 0.6
# screening
c79 = Cluster(10); G = c79.screened(EF+0j, 4.0)[0]; g = c79.g(EF+0j)[0]
i1, i2 = [int(np.where((c79.m == v).all(1))[0][0]) for v in ((1, 1, 0), (2, 2, 0))]
rs, rf = abs(G[i2, 0, 0]/G[i1, 0, 0]), abs(g[i2*NL, 0]/g[i1*NL, 0])
print(f"ss element, R doubled from {2*RR:.3f} bohr: ratio screened {rs:.2e}, free {rf:.3f}")
assert rs < 0.1*rf
# absolute count in the gap
dw = phase_ode(EF, VW, RW); N0 = nfree(EF); errs = []
print("well phase shifts l=0,1,2 at E_F (rad):", " ".join(f"{x:.5f}" for x in dw))
print(f"N0(E_F) = {N0:.5f} states/cell/spin")
for V, cl in ((4.0, Cluster(4)), (4.0, Cluster(6)), (4.0, c79), (2.0, c79)):
    Sr, Cr, Sd, M = lloyd(EF+0j, cl, V, 16); N = N0+Sr+Cr+Sd+M; errs.append(abs(N-1))
    dr = phase_ode(EF, V, RR)
    assert abs(Sr-(2*ls+1)@dr/pi) < 1e-4 and abs(Sd-(2*ls+1)@(dw-dr)/pi) < 1e-4
    print(f"V_r = {V} Ha, {cl.n} sites: N = {N:.6f}, N_r = {N0+Sr+Cr:.2e} states/cell/spin")
    if cl.n == 79:
        print("  reference phase shifts (rad):", " ".join(f"{x:.5f}" for x in dr))
        print(f"  S_r = {Sr:.5f}, C_r = {Cr:.5f}, S_d = {Sd:.5f}, M = {M:.5f} states")
        print(f"  S_d+M = {Sd+M:.5f}, N without C_r = {N-Cr:.5f}, without S_r = {N-Sr:.5f}")
        print(f"  electrons per cell (two spins) = {2*N:.5f}")
        assert abs(N-1) < 1e-3 and abs(N0+Sr+Cr) < 1e-3 and abs(Sd+M-1) < 1e-3
        assert abs(Cr) > 0.02 and abs(Sr) > 0.02
assert errs[2] < errs[0]
# empty reference at a higher real energy
E2 = 0.5; Sr, Cr, _, _ = lloyd(E2+0j, c79, 4.0, 12)
print(f"E = {E2} Ha, V_r = 4.0 Ha: N0 = {nfree(E2):.5f}, S_r = {Sr:.5f}, C_r = {Cr:.5f} states")
print(f"  N_r = {nfree(E2)+Sr+Cr:.2e} states/cell/spin")
assert abs(Sr-(2*ls+1)@phase_ode(E2, 4.0, RR)/pi) < 1e-4 and abs(nfree(E2)+Sr+Cr) < 2e-3
# broadened count N - N0 at complex energy against plane-wave eigenvalues
t4 = lloyd(ZC, c79, 4.0, 12)
raw = -sum(w*(np.angle(ZC-e).sum()-np.angle(ZC-e0).sum()) for w, (e, e0) in zip(KW, pw))/pi
q = np.linspace(QC, 200, 20001); x = q*RW; f = 0
for l in ls:
    j, dj = jn(l, x), jn(l, x, True)
    f = f+(2*l+1)*RW**3/2*(dj**2+j*dj/x+(1-l*(l+1)/x**2)*j**2)
f = (2/pi*VW*q*q*f/(ZC-q*q/2)).imag/pi
tail = np.sum(f[1:]+f[:-1])/2*(q[1]-q[0])
print(f"z = {ZC.real} + {ZC.imag}i Ha, V_r = 4.0 Ha, 79 sites:")
print(f"  S_r = {t4[0]:.5f}, C_r = {t4[1]:.5f}, S_d = {t4[2]:.5f}, M = {t4[3]:.5f} states")
print(f"  Lloyd N-N0 = {t4.sum():.5f}, S_d+M alone = {t4[2]+t4[3]:.5f} states")
print(f"  plane waves {raw:.5f} + tail {tail:.5f} = {raw+tail:.5f} states")
# tolerance: second-order basis error falls only as cutoff^-3 for a step potential
assert abs(t4.sum()-raw-tail) < 1e-3 and abs(t4[0]+t4[1]) > 0.05
print("PASS")
```

Output:

```
a = 7.0 bohr, Omega = 85.7500 bohr^3, lmax = 2, k mesh 8x8x8 (30 irreducible)
well V = -1.0 Ha, R = 1.5 bohr; reference sphere R = 2.47487 bohr
E_b = -0.6 Ha, E_F = 0.08 Ha = 2.1769 eV, kappa_F = 0.4000 1/bohr
g expansion vs closed G0: rel. error 9.2e-07
alpha*det(1-G0 v) - 1: max 1.1e-07
plane waves, cutoff 7.5 1/bohr: band 1 from -0.2816 to -0.0612 Ha
band 2 bottom 0.1954 Ha, gap 0.2567 Ha = 6.984 eV
reference V = 2.0 Ha: band bottom 0.990 Ha (plane waves, cutoff 7.0 1/bohr)
reference V = 4.0 Ha: band bottom 1.043 Ha (plane waves, cutoff 7.0 1/bohr)
ss element, R doubled from 4.950 bohr: ratio screened 3.36e-02, free 0.500
well phase shifts l=0,1,2 at E_F (rad): 2.18690 0.03996 0.00027
N0(E_F) = 0.09268 states/cell/spin
V_r = 4.0 Ha, 19 sites: N = 0.988623, N_r = -1.11e-02 states/cell/spin
V_r = 4.0 Ha, 43 sites: N = 1.001195, N_r = 1.24e-03 states/cell/spin
V_r = 4.0 Ha, 79 sites: N = 0.999902, N_r = -9.54e-05 states/cell/spin
  reference phase shifts (rad): -0.84805 -0.14525 -0.00830
  S_r = -0.42185, C_r = 0.32908, S_d = 1.15655, M = -0.15655 states
  S_d+M = 1.00000, N without C_r = 0.67082, without S_r = 1.42175
  electrons per cell (two spins) = 1.99980
V_r = 2.0 Ha, 79 sites: N = 0.999973, N_r = -2.68e-05 states/cell/spin
  reference phase shifts (rad): -0.78862 -0.12254 -0.00619
  S_r = -0.37790, C_r = 0.28520, S_d = 1.11260, M = -0.11260 states
  S_d+M = 1.00000, N without C_r = 0.71477, without S_r = 1.37787
  electrons per cell (two spins) = 1.99995
E = 0.5 Ha, V_r = 4.0 Ha: N0 = 1.44805, S_r = -2.12568, C_r = 0.67754 states
  N_r = -9.11e-05 states/cell/spin
z = 0.3 + 0.2i Ha, V_r = 4.0 Ha, 79 sites:
  S_r = -1.69439, C_r = 0.37582, S_d = 2.48829, M = -0.37840 states
  Lloyd N-N0 = 0.79132, S_d+M alone = 2.10989 states
  plane waves 0.78963 + tail 0.00087 = 0.79049 states
PASS
```
